# Which Way a Trilayer Bends When Its Middle Layer Misfits: a numerical check

```python
"""
Result under test: a free trilayer in which only the middle layer misfits bends
in the direction sign(e * [M1 h1 (h1+h2) - M3 h3 (h2+h3)]).
Exchange of the outer moduli reverses the bending exactly when the ratio of
outer moduli (larger/smaller) exceeds the like ratio of h1(h1+h2), h3(h2+h3).
M: biaxial modulus E/(1-nu) in GPa; h: thickness in nm; e: stress-free strain.
Layers run from bottom to top; positive curvature: strain increases upward.
GPa*nm equals N/m. Material parameters are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy.constants import angstrom, nano, milli, micro
from scipy.optimize import brentq, least_squares

PER_MM = milli / nano          # converts 1/nm to 1/mm
PER_ANGSTROM = angstrom / nano  # converts 1/nm to 1/angstrom


def layer_edges(h):
    return np.concatenate(([0.0], np.cumsum(h)))


def thickness_quadrature(h):
    """Gauss points, weights and layer index through the thickness."""
    x, w = np.polynomial.legendre.leggauss(3)
    edges = layer_edges(h)
    z = np.concatenate([edges[i] + h[i] * (x + 1) / 2 for i in range(len(h))])
    wz = np.concatenate([h[i] * w / 2 for i in range(len(h))])
    return z, wz, np.repeat(np.arange(len(h)), 3)


def minimize_energy(M, h, e):
    """Bottom-face strain and curvature that minimize the elastic energy."""
    M, h, e = (np.asarray(v, float) for v in (M, h, e))
    z, wz, layer = thickness_quadrature(h)
    root = np.sqrt(M[layer] * wz)
    matrix = np.column_stack((root, root * z))
    return np.linalg.lstsq(matrix, root * e[layer], rcond=None)[0]


def section(M, h):
    """Layer stiffnesses, centres, neutral plane and bending stiffness."""
    M, h = np.asarray(M, float), np.asarray(h, float)
    edges = layer_edges(h)
    centre = (edges[1:] + edges[:-1]) / 2
    k = M * h
    neutral = np.sum(k * centre) / np.sum(k)
    bending = np.sum(k * ((centre - neutral)**2 + h**2 / 12))
    return k, centre, neutral, bending


def pair_curvature(M, h, e):
    k, z, _, bending = section(M, h)
    total = 0.0
    for i in range(len(k)):
        for j in range(i + 1, len(k)):
            total += k[i] * k[j] * (z[j] - z[i]) * (e[j] - e[i])
    return total / (np.sum(k) * bending)


def trilayer_curvature(M, h, e_mid):
    M1, M2, M3 = M
    h1, h2, h3 = h
    contest = M1 * h1 * (h1 + h2) - M3 * h3 * (h2 + h3)
    A = M1 * h1 + M2 * h2 + M3 * h3
    D = (M1 * h1 * ((h1 + h2)**2 / 4 + h1**2 / 12) + M2 * h2**3 / 12
         + M3 * h3 * ((h2 + h3)**2 / 4 + h3**2 / 12))
    return M2 * h2 * e_mid * contest / (2 * (A * D - contest**2 / 4))


def disc_curvature(M, nu, h, e, radius):
    """Mean radial curvature (rim slope/radius) of a free disc with
    moderately large deflection.
    Energy is minimized over polynomial radial displacement and slope."""
    M, nu, h, e = (np.asarray(v, float) for v in (M, nu, h, e))
    z, wz, layer = thickness_quadrature(h)
    z = z - np.sum(h) / 2
    x, wx = np.polynomial.legendre.leggauss(16)
    rho, wr = (x + 1) / 2, wx / 2
    powers = np.arange(4)
    hoop = rho[:, None]**(2 * powers)
    radial = hoop * (2 * powers + 1)
    e_scale = np.max(np.abs(e))
    k_scale = e_scale / np.sum(h)
    young = M * (1 - nu)
    plane = young / (1 - nu**2)
    weight = wr[:, None] * rho[:, None] * wz[None, :] / np.sum(h)
    sum_root = np.sqrt(weight * (plane * (1 + nu) / 2)[layer])
    diff_root = np.sqrt(weight * (plane * (1 - nu) / 2)[layer])

    def residual(p):
        a, b = p[:4] * e_scale, p[4:] * k_scale
        slope = radius * rho * (hoop @ b)
        er = (radial @ a + slope**2 / 2)[:, None] + np.outer(radial @ b, z)
        et = (hoop @ a)[:, None] + np.outer(hoop @ b, z)
        both = sum_root * (er + et - 2 * e[layer])
        apart = diff_root * (er - et)
        return np.concatenate((both.ravel(), apart.ravel())) / e_scale

    fit = least_squares(residual, np.zeros(8), jac='3-point',
                        xtol=1e-12, ftol=1e-12, gtol=1e-12)
    assert fit.success
    return np.sum(fit.x[4:]) * k_scale


# Three-dimensional elasticity inside one layer, from a displacement field.
x, y, z = sp.symbols('x y z')
E, nu_s, e_s, eps0, kap = sp.symbols('E nu e eps0 kappa')
in_plane = eps0 + kap * z
normal = e_s - 2 * nu_s / (1 - nu_s) * (in_plane - e_s)
disp = [in_plane * x, in_plane * y,
        -kap * (x**2 + y**2) / 2 + sp.integrate(normal, z)]
axes = (x, y, z)
strain = sp.Matrix(3, 3, lambda i, j: (sp.diff(disp[i], axes[j])
                                       + sp.diff(disp[j], axes[i])) / 2)
elastic = strain - e_s * sp.eye(3)
lam = E * nu_s / ((1 + nu_s) * (1 - 2 * nu_s))
stress = (lam * elastic.trace() * sp.eye(3) + E / (1 + nu_s) * elastic)
stress = stress.applyfunc(sp.simplify)
assert all(stress[i, 2] == 0 for i in range(3))
assert all(sp.simplify(sum(sp.diff(stress[i, j], axes[j])
                           for j in range(3))) == 0 for i in range(3))
assert sp.simplify(stress[0, 0] - E / (1 - nu_s) * (in_plane - e_s)) == 0

# Random stacks: curvature formulas, steady misfit, and reversal condition.
rng = np.random.default_rng(7)
for _ in range(300):
    M = rng.uniform(20, 600, 4)
    h = rng.uniform(20, 300, 4)
    e = rng.uniform(-0.005, 0.005, 4)
    scale = np.max(np.abs(e)) / np.sum(h)
    assert abs(pair_curvature(M, h, e) - minimize_energy(M, h, e)[1]) < 1e-9 * scale
    assert minimize_energy(M, h, np.sort(e))[1] > 0
    assert minimize_energy(M[:2], h[:2], np.sort(e[:2]))[1] > 0
reversed_count = 0
trials = 2000
for _ in range(trials):
    M = rng.uniform(50, 600, 3)
    h = rng.uniform(50, 250, 3)
    before = minimize_energy(M, h, [0, 0.003, 0])[1]
    after = minimize_energy(M[::-1], h, [0, 0.003, 0])[1]
    assert abs(before - trilayer_curvature(M, h, 0.003)) < 1e-9 * 0.003 / np.sum(h)
    g1, g3 = h[0] * (h[0] + h[1]), h[2] * (h[1] + h[2])
    predicted = max(M[0] / M[2], M[2] / M[0]) > max(g1 / g3, g3 / g1)
    assert (before * after < 0) == predicted
    reversed_count += predicted
assert 0 < reversed_count < trials

# Worked example: silicon and tungsten exchange places around an oxide layer.
M_si, M_ox, M_w = 180.0, 85.0, 570.0
nu_si, nu_ox, nu_w = 0.28, 0.17, 0.28
a_si, a_ox, a_w = 2.6e-6, 0.5e-6, 4.5e-6
h = np.array([120.0, 100.0, 100.0])
e_mid = 0.003
misfit = np.array([0.0, e_mid, 0.0])
radius = 10 * micro / nano
surface_force = 1.0
strength = 1.0
T_ref = 300.0
g1, g3 = h[0] * (h[0] + h[1]), h[2] * (h[1] + h[2])
print("Rough inputs; layer order is bottom/middle/top")
print(f"biaxial moduli Si, oxide, W: {M_si:.0f}, {M_ox:.0f}, {M_w:.0f} GPa")
print(f"Poisson ratios Si, oxide, W: {nu_si}, {nu_ox}, {nu_w}")
print(f"expansion Si, oxide, W: {a_si*1e6:.1f}, {a_ox*1e6:.1f}, {a_w*1e6:.1f} 1e-6/K")
print(f"thicknesses: {h[0]:.0f}, {h[1]:.0f}, {h[2]:.0f} nm")
print(f"oxide misfit: {e_mid:.4f}; reference temperature: {T_ref:.0f} K")
print(f"oxide stress if held flat at zero strain: {-M_ox*e_mid:.3f} GPa")
print(f"disc radius: {radius:.0f} nm")
print(f"g1 = {g1:.0f} nm^2, g3 = {g3:.0f} nm^2, ratio {g1/g3:.3f}")
print(f"outer modulus ratio W/Si: {M_w/M_si:.3f}")
geometric_arm = h[0] + h[1] / 2 - np.sum(h) / 2
print(f"oxide centre above geometric midplane: {geometric_arm:.1f} nm")
M_equal = (M_si + M_w) / 2
k_equal = minimize_energy([M_equal, M_ox, M_equal], h, misfit)[1]
assert k_equal * geometric_arm > 0
print(f"curvature, both outer moduli {M_equal:.0f} GPa: {k_equal*PER_MM:.3f} 1/mm")

stacks = [("Si/oxide/W", [M_si, M_ox, M_w], [nu_si, nu_ox, nu_w],
           [a_si, a_ox, a_w], 2),
          ("W/oxide/Si", [M_w, M_ox, M_si], [nu_w, nu_ox, nu_si],
           [a_w, a_ox, a_si], 0)]
curvatures = []
for name, M, nu, alpha, w_layer in stacks:
    M, alpha = np.array(M), np.array(alpha)
    k, centre, neutral, bending = section(M, h)
    strain0, kappa = minimize_energy(M, h, misfit)
    formula = trilayer_curvature(M, h, e_mid)
    lever = centre[1] - neutral
    assert abs(kappa / formula - 1) < 1e-9
    assert abs(kappa / (k[1] * e_mid * lever / bending) - 1) < 1e-9
    curvatures.append(kappa)
    for M_other in (5.0, 1000.0):
        changed = minimize_energy([M[0], M_other, M[2]], h, misfit)[1]
        assert changed * kappa > 0
    print(f"[{name}]")
    print(f" oxide centre above neutral plane: {lever:.2f} nm")
    print(f" bending stiffness about neutral plane: {bending:.4e} GPa nm^3")
    print(f" curvature: {kappa*PER_MM:.3f} 1/mm = {kappa*PER_ANGSTROM:.3e} 1/angstrom")
    print(f" radius of curvature: {1/abs(kappa)/PER_MM:.3f} mm")
    print(f" centre-to-edge sag: {abs(kappa)*radius**2/2:.1f} nm")

    # Net force and moment vanish; plate-theory stress, which holds only away
    # from the rim, is largest at a layer face.
    zq, wq, layer = thickness_quadrature(h)
    sigma = M[layer] * (strain0 + kappa * zq - misfit[layer])
    assert abs(np.sum(wq * sigma)) < 1e-9 * np.sum(wq * abs(sigma))
    assert abs(np.sum(wq * zq * sigma)) < 1e-9 * np.sum(wq * zq * abs(sigma))
    edges = layer_edges(h)
    face_stress = [M[i] * (strain0 + kappa * edges[i + s] - misfit[i])
                   for i in range(3) for s in (0, 1)]
    peak = max(face_stress, key=abs)
    print(f" largest plate-theory stress, away from rim: {peak:.3f} GPa; share of strength there: {abs(peak)/strength:.3f}")

    # Tungsten misfit that removes the curvature.
    unit = np.zeros(3)
    unit[w_layer] = 1.0
    null_misfit = -formula / pair_curvature(M, h, unit)
    assert abs(minimize_energy(M, h, misfit + null_misfit * unit)[1]) < 1e-8 * abs(kappa)
    print(f" W misfit that flattens: {null_misfit:.3e}")
    print(f" that W stress, held at zero strain: {-M_w*null_misfit:.3f} GPa")

    # Temperature change that removes the curvature, constant expansion.
    thermal = pair_curvature(M, h, alpha)
    null_rise = -formula / thermal
    assert abs(minimize_energy(M, h, misfit + alpha * null_rise)[1]) < 1e-8 * abs(kappa)
    assert minimize_energy(M, h, misfit + 1.1 * alpha * null_rise)[1] * kappa < 0
    print(f" curvature change per 100 K rise: {100*thermal*PER_MM:.3f} 1/mm")
    print(f" temperature at which it is flat, if expansion coefficients stay constant: {T_ref+null_rise:.0f} K")

    # Surface tension force on one face, compared with a vanishing added layer.
    top_shift = -surface_force * (np.sum(h) - neutral) / bending
    bottom_shift = surface_force * neutral / bending
    skin = 1e-3
    with_top = minimize_energy(np.append(M, 1.0), np.append(h, skin),
                               np.append(misfit, -surface_force / skin))[1]
    with_bottom = minimize_energy(np.append(1.0, M), np.append(skin, h),
                                  np.append(-surface_force / skin, misfit))[1]
    assert abs((with_top - kappa) / top_shift - 1) < 1e-4
    assert abs((with_bottom - kappa) / bottom_shift - 1) < 1e-4
    worst = max(abs(top_shift), abs(bottom_shift)) / abs(kappa)
    print(f" one-face surface-stress effect, worst face: {100*worst:.1f} %")

    # Small disc recovers the linear result; full disc gives the correction.
    small = disc_curvature(M, nu, h, misfit, radius / 10)
    full = disc_curvature(M, nu, h, misfit, radius)
    assert abs(small / kappa - 1) < 1e-4
    assert full * kappa > 0 and abs(full / kappa - 1) < 0.05
    print(f" large-deflection change of mean radial curvature: {100*(full/kappa-1):.2f} %")

assert curvatures[0] < 0 < curvatures[1]
print(f"surface force assumed: {surface_force:.1f} N/m; strength: {strength:.1f} GPa")
print(f"edge-zone width/radius, width = total thickness: {np.sum(h)/radius:.3f}")

# Equal outer thicknesses: exact reversal.
h_equal = np.array([100.0, 100.0, 100.0])
first, second = [minimize_energy(s[1], h_equal, misfit)[1] for s in stacks]
assert abs(first + second) < 1e-9 * abs(first) and abs(first) > 0
print(f"Equal {h_equal[0]:.0f} nm layers, Si below: {first*PER_MM:.3f} 1/mm")
print(f"Equal {h_equal[0]:.0f} nm layers, W below: {second*PER_MM:.3f} 1/mm")

# A sufficiently thick bottom layer removes the reversal.
threshold = (-h[1] + np.sqrt(h[1]**2 + 4 * g3 * M_w / M_si)) / 2
searched = brentq(lambda t: minimize_energy(stacks[0][1], [t, h[1], h[2]],
                                            misfit)[1] * PER_MM, 100, 400)
assert abs(searched / threshold - 1) < 1e-7
h_thick = np.array([250.0, h[1], h[2]])
thick = [minimize_energy(s[1], h_thick, misfit)[1] for s in stacks]
assert thick[0] > 0 and thick[1] > 0
print(f"bottom thickness where reversal ends: {threshold:.1f} nm")
print(f"Bottom {h_thick[0]:.0f} nm, Si below: {thick[0]*PER_MM:.3f} 1/mm")
print(f"Bottom {h_thick[0]:.0f} nm, W below: {thick[1]*PER_MM:.3f} 1/mm")
print(f"random exchanges that reverse: {reversed_count} of {trials}")
print("all good")
```

Printed output:

```
Rough inputs; layer order is bottom/middle/top
biaxial moduli Si, oxide, W: 180, 85, 570 GPa
Poisson ratios Si, oxide, W: 0.28, 0.17, 0.28
expansion Si, oxide, W: 2.6, 0.5, 4.5 1e-6/K
thicknesses: 120, 100, 100 nm
oxide misfit: 0.0030; reference temperature: 300 K
oxide stress if held flat at zero strain: -0.255 GPa
disc radius: 10000 nm
g1 = 26400 nm^2, g3 = 20000 nm^2, ratio 1.320
outer modulus ratio W/Si: 3.167
oxide centre above geometric midplane: 10.0 nm
curvature, both outer moduli 375 GPa: 0.338 1/mm
[Si/oxide/W]
 oxide centre above neutral plane: -38.16 nm
 bending stiffness about neutral plane: 7.8501e+08 GPa nm^3
 curvature: -1.240 1/mm = -1.240e-07 1/angstrom
 radius of curvature: 0.807 mm
 centre-to-edge sag: 62.0 nm
 largest plate-theory stress, away from rim: -0.231 GPa; share of strength there: 0.231
 W misfit that flattens: 2.761e-04
 that W stress, held at zero strain: -0.157 GPa
 curvature change per 100 K rise: 0.940 1/mm
 temperature at which it is flat, if expansion coefficients stay constant: 432 K
 one-face surface-stress effect, worst face: 21.4 %
 large-deflection change of mean radial curvature: -0.63 %
[W/oxide/Si]
 oxide centre above neutral plane: 60.32 nm
 bending stiffness about neutral plane: 7.6655e+08 GPa nm^3
 curvature: 2.006 1/mm = 2.006e-07 1/angstrom
 radius of curvature: 0.498 mm
 centre-to-edge sag: 100.3 nm
 largest plate-theory stress, away from rim: -0.230 GPa; share of strength there: 0.230
 W misfit that flattens: 4.526e-04
 that W stress, held at zero strain: -0.258 GPa
 curvature change per 100 K rise: -0.983 1/mm
 temperature at which it is flat, if expansion coefficients stay constant: 504 K
 one-face surface-stress effect, worst face: 13.7 %
 large-deflection change of mean radial curvature: -1.75 %
surface force assumed: 1.0 N/m; strength: 1.0 GPa
edge-zone width/radius, width = total thickness: 0.032
Equal 100 nm layers, Si below: -1.868 1/mm
Equal 100 nm layers, W below: 1.868 1/mm
bottom thickness where reversal ends: 206.6 nm
Bottom 250 nm, Si below: 0.229 1/mm
Bottom 250 nm, W below: 1.631 1/mm
random exchanges that reverse: 923 of 2000
all good
```
